# One-phonon relaxation in a flat GaAs dot: which size sets the bottleneck

## Problem

One electron is held in a GaAs quantum dot, made by gates above a quantum well grown along [001], the $z$ axis. Its potential is parabolic,

$$V(\mathbf r)=\tfrac12 m\omega_0^2(x^2+y^2)+\tfrac12 m\omega_z^2z^2 .$$

The lateral level spacing is $E=\hbar\omega_0=1$ meV. The vertical oscillator length is $l_z=\sqrt{\hbar/m\omega_z}=4$ nm. The electron starts in the first lateral excited state, the one with a node at $x=0$, and drops to the ground state by emitting one longitudinal acoustic (LA) phonon.

Take rough typical values: $m=0.067\,m_e$, deformation potential $D=8$ eV, mass density $\rho=5300$ kg/m³, LA sound speed $c=4700$ m/s along [001], and temperature 4 K. Treat the phonons as those of an isotropic bulk crystal with $\omega=cq$, and keep only deformation-potential coupling.

(a) Find the emission rate. (b) Find how the rate changes as $E$ is raised, and how short the phonon wavelength must be, compared with which size of the dot, before relaxation is blocked.

## A tempting solution

**Coupling.** Write the displacement carried by the LA modes in a volume $V$ as

$$\mathbf u=\sum_{\mathbf q}a_q\,\hat{\mathbf q}\left(b_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}+b^\dagger_{\mathbf q}e^{-i\mathbf q\cdot\mathbf r}\right).$$

The amplitude $a_q$ follows from the energy of a mode. With $N$ phonons the mean square displacement is $a_q^2(2N+1)$. Kinetic and potential energy are equal on average, so the total is $\rho V\omega^2a_q^2(2N+1)$. Setting this equal to $\hbar\omega(N+\tfrac12)$ gives $a_q^2=\hbar/(2\rho V\omega)$.

The electron's energy shifts by $D\,\nabla\cdot\mathbf u$. The divergence brings down a factor of magnitude $q$, so the squared coupling to one mode is

$$|M_q|^2=D^2q^2\frac{\hbar}{2\rho Vcq}=\frac{D^2\hbar q}{2\rho cV}.$$

**Golden rule.** Emission multiplies the squared amplitude by $N+1$, with $N=1/(e^{E/k_BT}-1)$. Let $S(\mathbf q)=|\langle 0|e^{-i\mathbf q\cdot\mathbf r}|1\rangle|^2$ be the squared overlap. Then

$$\Gamma=\frac{2\pi}{\hbar}(N+1)\,\frac{V}{8\pi^3}\int q'^2dq'\,d\Omega\;\frac{D^2\hbar q'}{2\rho cV}\,S\;\delta(E-\hbar cq').$$

The delta function sets $q'=q=E/\hbar c$ and leaves $1/(\hbar c)$. Call $A$ the mean of $S$ over directions, so that $\int S\,d\Omega=4\pi A$. Collecting factors,

$$\Gamma=\frac{D^2q^3}{2\pi\rho\hbar c^2}\,A\,(N+1).\tag{1}$$

**Overlap.** The dot has size $l=\sqrt{\hbar/m\omega_0}$. Take both states to be oscillator functions of this length. The overlap is then $S=\tfrac12q_x^2l^2e^{-q^2l^2/2}$, and since $q_x^2$ averages to $q^2/3$,

$$A=\frac{q^2l^2}{6}\,e^{-q^2l^2/2}.\tag{2}$$

**Numbers.** With $\hbar c=3.094$ meV nm, $q=1/3.094=0.3232$ nm⁻¹, a wavelength of 19.4 nm. The length is $l=33.72$ nm, so $ql=10.90$ and $A\approx3.1\times10^{-25}$. The prefactor in (1) is $7.153\times10^{11}$ s⁻¹. At zero temperature the rate is $2.2\times10^{-13}$ s⁻¹. The wavelength is shorter than the dot, and relaxation appears to be blocked completely.

## Where it fails

Equation (1) is sound. The fault is in the words "the dot has size $l$". Equation (2) gives the electron the length $l$ in all three directions, but the vertical length here is 4 nm. Put differently, (2) assumes a vertical level spacing of 1 meV, whereas the actual one is $\hbar^2/ml_z^2=71.1$ meV.

This matters because the phonon's momentum must be supplied by the electron's confined motion. A Gaussian state of length $L$ contains momenta up to a few times $\hbar/L$. Laterally the dot cannot supply $\hbar q$, since $ql\approx11$. Vertically it can, since $ql_z=1.29$. Phonons leaving close to the $z$ axis escape the suppression, and (2) has removed them.

## Right solution

**Overlaps, direction by direction.** The lateral states are

$$\varphi_0(x)=\frac{e^{-x^2/2l^2}}{(\pi l^2)^{1/4}},\qquad \varphi_1(x)=\frac{\sqrt2\,x}{l}\,\varphi_0(x).$$

The Gaussian integral gives $\int\varphi_0^2e^{-ikx}dx=e^{-k^2l^2/4}$. A factor $x$ under the integral equals $i\,d/dk$ acting on the result, so

$$\int\varphi_0\varphi_1e^{-ikx}dx=\frac{\sqrt2}{l}\,i\frac{d}{dk}e^{-k^2l^2/4}=-\frac{ikl}{\sqrt2}\,e^{-k^2l^2/4}.$$

The $y$ and $z$ motions stay in their ground states. Multiplying the three squared factors,

$$S=\frac{q_x^2l^2}{2}\exp\left[-\frac{(q_x^2+q_y^2)l^2}{2}-\frac{q_z^2l_z^2}{2}\right].$$

**Mean over directions.** Let $u=\cos\theta$ with $\theta$ measured from $z$, so $q_x^2=q^2(1-u^2)\cos^2\phi$. The azimuthal integral of $\cos^2\phi$ is $\pi$, and the integrand is even in $u$. Define

$$s=\tfrac12q^2(l^2-l_z^2).$$

The exponent is $-\tfrac12q^2l^2(1-u^2)-\tfrac12q^2l_z^2u^2=-\tfrac12q^2l_z^2-s+su^2$. Hence

$$A=\frac{q^2l^2}{4}e^{-q^2l_z^2/2}\,J,\qquad J=e^{-s}\int_0^1(1-u^2)e^{su^2}du.\tag{3}$$

The integral can be done with Dawson's function $F(x)=e^{-x^2}\int_0^xe^{t^2}dt$. Substituting $t=\sqrt s\,u$,

$$K=\int_0^1e^{su^2}du=\frac{e^sF(\sqrt s)}{\sqrt s}.$$

For the other term, integrate $u\cdot(ue^{su^2})$ by parts, which gives $\int_0^1u^2e^{su^2}du=(e^s-K)/2s$. Therefore

$$J=\left(1+\frac1{2s}\right)\frac{F(\sqrt s)}{\sqrt s}-\frac1{2s}.\tag{4}$$

Equations (1), (3) and (4) give the rate for this model with $l_z<l$.

**Short waves.** When $s$ is large, the weight in $J$ gathers near $u=1$, that is, near the $z$ axis. Put $t=1-u^2=\sin^2\theta$, so $du$ has magnitude $dt/(2\sqrt{1-t})$. Expanding the root for small $t$,

$$J\simeq\frac12\int_0^\infty t\left(1+\frac t2\right)e^{-st}dt=\frac1{2s^2}\left(1+\frac1s\right).$$

The leading term, inserted in (3), gives

$$A\simeq\frac{l^2e^{-q^2l_z^2/2}}{2q^2(l^2-l_z^2)^2}\simeq\frac{e^{-q^2l_z^2/2}}{2q^2l^2},\tag{5}$$

where the last form also needs $l_z\ll l$. The lateral size now enters as a power, and the exponential contains the vertical size. The same weight gives the mean of $\sin^2\theta$:

$$\langle\sin^2\theta\rangle\simeq\frac{\int t^2e^{-st}dt}{\int te^{-st}dt}=\frac2s .$$

**Answer to (a).** With $q=0.3232$ nm⁻¹, $s=58.58$, and (3) and (4) give $A=1.910\times10^{-3}$. The first form of (5) gives $1.876\times10^{-3}$, which is less than 2% below it, in line with the omitted relative correction $1/s=1.7\%$. At 4 K, $N+1=1.058$, so

$$\Gamma=7.153\times10^{11}\times1.910\times10^{-3}\times1.058=1.45\times10^9\ \text{s}^{-1}.$$

The lifetime is 0.69 ns. The tempting result was too small by a factor of about $6\times10^{21}$. The emitted phonons have a root-mean-square $\sin\theta$ of 0.186, an angle of about 11°. Their lateral wavenumber times $l$ is then typically $10.90\times0.186\approx2$, which the lateral motion can supply.

The golden rule needs a level width small compared with the energy over which the coupling varies. Here $\hbar\Gamma\approx10^{-3}$ meV, against a scale of order 1 meV.

As an independent test of (1) and (3), the phonon modes were summed one by one in a periodic box of side $60\pi/q\approx583$ nm. The overlaps came from numerically computed eigenstates, and the delta function was replaced by a Gaussian of standard deviation $0.04E$. The sum was 0.998 times the formula.

**Answer to (b).** Changing $E$ changes both $q$ and $l$. From $l^2=\hbar^2/mE$ and $q=E/\hbar c$,

$$q^2l^2=\frac{E}{mc^2},\qquad mc^2=0.00841\ \text{meV}.$$

So $ql$ grows as the spacing grows, even though the dot shrinks. At zero temperature, (1) and (5) give

$$\Gamma\propto E^3\cdot\frac1E\,e^{-q^2l_z^2/2}=E^2\exp\left[-\frac{E^2l_z^2}{2(\hbar c)^2}\right]$$

at fixed $l_z$. Setting the logarithmic derivative to zero, $2/E=El_z^2/(\hbar c)^2$, puts the maximum at

$$E_{\max}\simeq\frac{\sqrt2\,\hbar c}{l_z}=1.09\ \text{meV},\qquad ql_z\simeq\sqrt2 .$$

Direct maximization gives 1.10 meV. The wavelength at the maximum is $2\pi l_z/\sqrt2\approx4.4\,l_z$, or 18 nm. It is already little more than half of $l$, which is 32 nm here, yet the deformation-potential rate is at its largest. Beyond this point the exponential takes over:

| $E$ (meV) | wavelength (nm) | $ql_z$ | $A$ | $\Gamma$ at 4 K (s⁻¹) |
|---|---|---|---|---|
| 0.3 | 64.8 | 0.39 | $1.4\times10^{-2}$ | $4.6\times10^8$ |
| 1 | 19.4 | 1.29 | $1.9\times10^{-3}$ | $1.4\times10^9$ |
| 2 | 9.7 | 2.59 | $7.9\times10^{-5}$ | $4.6\times10^8$ |
| 4 | 4.9 | 5.17 | $1.8\times10^{-9}$ | $8.4\times10^4$ |
| 6 | 3.2 | 7.76 | $7.2\times10^{-17}$ | $1.1\times10^{-2}$ |

This is the phonon bottleneck. It is not caused by a lack of phonon modes: between 1 and 6 meV the prefactor in (1) grows by $6^3=216$, while $A$ falls by a factor of about $3\times10^{13}$. In this model the one-phonon lifetime reaches 1 µs at $E=3.57$ meV.

Two comparisons separate the roles of the sizes. At $E=4$ meV with $l$ fixed, reducing $l_z$ from 4 to 1 nm raises the rate by $2.5\times10^5$. At $E=1$ meV with $l_z$ fixed, doubling $l$ multiplies the rate by 0.24, close to the $1/4$ expected from (5). The second comparison treats $l$ as free at fixed $E$, which a parabolic dot of given mass does not allow; it serves to isolate the effect of $l$ in the overlap.

## The case for which the tempting formula is right

In a spherical dot $l_z=l$ and $s=0$. The exponential in (3) becomes $e^{-q^2l^2/2}$, and $J=\int_0^1(1-u^2)du=2/3$. This returns (2). Since $q^2l^2=E/mc^2$, the zero-temperature rate varies as

$$\Gamma\propto E^3\cdot E\,e^{-E/2mc^2}.$$

Its maximum satisfies $4/E=1/(2mc^2)$, so $E=8mc^2=0.067$ meV and $ql=\sqrt8$. There $l=130$ nm, the wavelength is 289 nm, and the deformation-potential rate is $5.3\times10^6$ s⁻¹. At 1 meV the sphere does have the rate $2.2\times10^{-13}$ s⁻¹ found above.

For a parabolic spherical dot, then, a wavelength much shorter than the dot blocks one-phonon emission exponentially. For a flat parabolic dot the same statement holds with the vertical size. In the opposite limit, $ql\ll1$, the exponentials tend to one and both shapes give $A=q^2l^2/6$. The overlap is then small because the two states are orthogonal and a long wave is nearly uniform across the dot.

## How far the numbers carry over to a real dot

At large spacings the rate depends strongly on the assumed parabolic vertical profile, whereas a quantum well has steep walls. Consider hard walls a distance $w$ apart, with ground-state density $(2/w)\cos^2(\pi z/w)$. Writing $2\cos^2$ as $1+\cos(2\pi z/w)$ and setting $a=q_zw/2$, the vertical overlap is

$$\frac{\sin a}{a}-\frac{\sin a}2\left(\frac1{a+\pi}+\frac1{a-\pi}\right)=\frac{\sin a}{a\,(1-a^2/\pi^2)} .$$

Its square falls as $\sin^2a/a^6$ at large $a$, far more slowly than a Gaussian. A well with $w=15.65$ nm has the same rms width as our oscillator. Its rates at 4 K, with everything else unchanged, are $1.4\times10^9$, $1.8\times10^8$, $2.0\times10^6$ and $2.9\times10^5$ s⁻¹ at 1, 2, 4 and 6 meV. The result at 1 meV survives this change of profile within 4%. At 4 meV the hard-wall rate is 24 times the parabolic one, and at 6 meV it is larger by more than $10^7$. Finite walls change the picture again. With barriers of 230 meV, the same mass throughout and a width of 12.0 nm, which again gives the same rms width, the rate is still $1.4\times10^9$ s⁻¹ at 1 meV. It is only about $10^4$ s⁻¹ at 4 meV, where the vertical overlap nearly vanishes, and about $9\times10^5$ s⁻¹ at 6 meV. The dip at 4 meV is narrow: the rate is $1.7\times10^6$ s⁻¹ at 3.8 meV and $8\times10^5$ s⁻¹ at 4.2 meV, and barriers of 200 meV at the same rms width give $2\times10^5$ s⁻¹ at 4 meV. The rate therefore need not fall steadily as $E$ grows. In all three profiles emission at 4 and 6 meV is far slower than at 1 meV, but the depth of the bottleneck depends on the shape and height of the walls, and the 3.57 meV found above should not be used as a design figure. The rms width alone does not even guarantee a bottleneck. In the same model a well only 1.4 nm wide with 230 meV barriers also has this rms width, because most of the density lies in exponential tails inside the barriers. Its rate falls only from $1.6\times10^9$ s⁻¹ at 1 meV to $7\times10^8$ s⁻¹ at 4 meV.

Small spacings fail for another reason. GaAs is piezoelectric, so strain also produces an electric potential. With a rough piezoelectric field constant of $1.4\times10^9$ V/m and a transverse sound speed of 3300 m/s, LA and transverse piezoelectric emission together add 1.3% to the deformation-potential rate at 1 meV. At 0.3 meV they double it, and at 0.1 meV they are 23 times as large as it. These ratios use isotropic speeds and polarizations; cubic elasticity raises them by some 15 to 25%. The total at 0.1 meV and 4 K is then about $3.8\times10^9$ s⁻¹, above the 4 K value at 1 meV. This includes the thermal factor $N+1=4.0$ at 0.1 meV; at zero temperature the total there is about $9.5\times10^8$ s⁻¹, below the value at 1 meV. So at 4 K the total rate is not largest near 1.1 meV, although its deformation-potential part is. At the maximum of the spherical dot, piezoelectric emission is 25 times the deformation-potential part.

The sound speed sits in the exponent. Since the phonons leave near [001], the speed along that axis is the best single value. Using 5200 m/s instead, a rough average over directions, would multiply the rate by 0.86 at 1 meV but by 8.6 at 4 meV. Even near the axis the real speed varies with direction, and the transverse modes carry some divergence; both effects are left out here. With cubic elastic constants scaled to the same speeds along [001], they change the rate by less than 1% at 1 meV and raise it by about 15% at 4 meV. Small errors in the speed matter mainly at large spacings. By (1) and (5), a speed higher by 1% lowers the rate at 1 meV by about 1% but raises it at 4 meV by about 26%. Bending of the phonon branch lowers the rate at 4 meV by 12% if the dispersion is a single sine that tops out at the zone edge, near 22 meV. The LA branch of GaAs bends less and reaches about 28 meV there, and a branch fitted to that value gives about 6%. At 1 meV the change is about 0.1% in both cases.

The assumption of bulk phonons is a further limit. The gates lie on a surface, often some 100 nm from the dot. Phonons that leave near its normal are reflected there, and the direct and reflected waves interfere. For an ideal flat, free surface at distance $d$, neglecting conversion into transverse waves, the squared coupling gains a factor $1-\cos(2q_zd)$. For $d$ between 90 and 110 nm, the rate at 1 meV then varies between about 0.24 and 1.8 times the bulk value, depending on the exact distance; with conversion included the range is about 0.3 to 1.7. Roughness, metal gates and other layers alter this interference. The lifetime of 0.69 ns is therefore a bulk-model figure, and a real dot near a surface may differ from it by a factor of a few. It also scales as $1/D^2$, and published values of $D$ for GaAs spread widely: 7 eV gives 0.9 ns and 13.5 eV gives 0.24 ns.

Temperature limits the two-level picture. At 4 K and 1 meV, absorption from the ground state back to the starting state has a rate of $7.9\times10^7$ s⁻¹, about 5% of emission. At 77 K, $N+1=7.15$, so absorption is nearly as fast as emission and higher levels fill as well. Finally, a one-phonon rate such as $10^{-2}$ s⁻¹ is not a predicted lifetime. Processes with two or more phonons, left out here, may then govern the relaxation. The numerical output below gives the remaining values.

## Computed results

```
INPUTS (rough typical GaAs values)
mass 0.067 m_e; D 8.0 eV; density 5300 kg/m3
sound speed LA [001] 4700 m/s, TA 3300 m/s
piezo field h14 1.40e+09 V/m; lattice constant 0.565 nm
vertical length lz 4.0 nm; temperature 4.0 K
vertical level spacing 71.1 meV
m c^2 = 0.00841 meV; hbar c = 3.094 meV nm
MAIN CASE, E = 1 meV
l 33.72 nm; q 0.3232 1/nm; s 58.58
A exact 1.90959e-03; A short-wave 1.87625e-03
rate at 0 K 1.3659e+09 1/s; N+1 at 4 K 1.0582
rate at 4 K 1.4453e+09 1/s; lifetime 0.6919 ns
absorption rate at 4 K 7.944e+07 1/s
rms sin(theta) of emission 0.1856; as angle 10.70 deg
FLAT DOT: E meV, l nm, wavelength nm, q*l, q*lz
0.1  106.64  194.38  3.45  0.129
0.3  61.57  64.79  5.97  0.388
1.0  33.72  19.44  10.90  1.293
2.0  23.85  9.72  15.42  2.586
4.0  16.86  4.86  21.80  5.172
6.0  13.77  3.24  26.70  7.758
FLAT DOT: E meV, prefactor 1/s, A, rate at 4 K 1/s
0.1  7.153e+08  5.436e-02  1.544e+08
0.3  1.931e+10  1.398e-02  4.644e+08
1.0  7.153e+11  1.910e-03  1.445e+09
2.0  5.722e+12  7.933e-05  4.554e+08
4.0  4.578e+13  1.844e-09  8.440e+04
6.0  1.545e+14  7.155e-17  1.105e-02
flat peak at 0 K 1.0979 meV; estimate 1.0938 meV
lifetime reaches 1 microsecond at E = 3.572 meV (4 K)
rate ratio for doubled l at 1 meV 0.2415
rate gain at 4 meV for lz 4 -> 1 nm 2.501e+05
SPHERICAL DOT at 0 K
peak E 0.06732 meV; l 130.0 nm; wavelength 288.7 nm
peak rate 5.329e+06 1/s; piezo/deformation 25.006
rate at 1 meV 2.219e-13 1/s
TESTS at 1 meV (ratios to theory)
chain strain 1.00103; box sum 0.99839; decay 1.00443
NEGLECTED: hard-wall width 15.65 nm; alternative speed 5200 m/s
E meV, piezo LA/def, piezo TA/def, hard-wall rate 1/s (4 K)
0.1  9.217e+00  1.428e+01  1.544e+08
0.3  2.299e-01  7.877e-01  4.643e+08
1.0  2.187e-03  1.125e-02  1.395e+09
2.0  1.444e-04  1.112e-04  1.844e+08
4.0  9.699e-06  4.802e-10  2.018e+06
6.0  2.044e-06  5.022e-18  2.867e+05
E 1 meV rate ratios: bent branch 1.0011, alternative speed 0.864
E 4 meV rate ratios: bent branch 0.8840, alternative speed 8.552
77 K: N+1 at 1 meV 7.15; N of 36 meV LO phonon 0.0044
300 K: N+1 at 1 meV 26.36; N of 36 meV LO phonon 0.3306
```
